# Cherenkov Threshold and Bulk Loss of a 100 keV Electron in Resist: a program that tests the result

```python
"""Cherenkov threshold of an electron in a resist of constant index n.

Result under test: emission needs n*beta > 1, so the threshold kinetic energy
is mc2*(n/sqrt(n^2-1) - 1); a 100 keV electron in n = 1.6 lies below it and
has no bulk Cherenkov loss. Dispersion, recoil, finite path, ordinary
electronic loss and a high-index substrate are sized as well.

Symbols: T kinetic energy (eV), beta = v/c, gamma = 1 + T/mc2,
E photon energy or energy loss (eV), eps complex permittivity,
q wave number across the path (1/nm), lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

MC2 = const.m_e * const.c**2 / const.e
HBARC = const.hbar * const.c / const.e * 1e9
ALPHA = const.fine_structure

n = 1.6
T_write, T_high = 100e3, 200e3
film = 200.0
E_low, E_up = 2.0, 4.0
E0, damping, weak_damping = 14.0, 8.0, 4.0
q_cut = 10.0
n_sub = 3.5


def speed(T):
    return np.sqrt(1 - 1 / (1 + T / MC2)**2)


def momentum(T):
    return np.sqrt(T * (T + 2 * MC2))


def threshold(index):
    return MC2 * (index / np.sqrt(index**2 - 1) - 1)


def cherenkov_rate(index, beta):
    """Photons per eV and nm in a transparent medium, above threshold."""
    return ALPHA / HBARC * (1 - 1 / (index * beta)**2)


# Speed formula against the slope of energy with momentum.
for T in (T_write, T_high):
    slope = 20.0 / (momentum(T + 10) - momentum(T - 10))
    assert abs(slope / speed(T) - 1) < 1e-7

# Threshold from exact energy and momentum conservation, forward photon.
T_th = threshold(n)


def exact_threshold(E):
    def mismatch(T):
        return momentum(T) - momentum(T - E) - n * E
    return brentq(mismatch, 1.2e5, 1.7e5, xtol=1e-7)


recoil_shift = exact_threshold(3.0) - T_th
for E in (3.0, 30.0):
    assert abs(exact_threshold(E) - T_th - E / 2) < 0.01

# The emission angle including recoil must conserve energy and momentum.
b_high = speed(T_high)
E = 3.0
cos_angle = (1 + E * (n**2 - 1) / (2 * (T_high + MC2))) / (n * b_high)
p_before = momentum(T_high)
p_after = np.sqrt(p_before**2 + (n * E)**2 - 2 * p_before * n * E * cos_angle)
assert abs(p_after - momentum(T_high - E)) < 1e-7


# Loss integral over u = (q*beta*HBARC/E)^2, by quadrature and in closed form.
def loss_quadrature(eps, beta, u_max):
    a = 1 - eps * beta**2
    factor = beta**2 - 1 / eps
    edges = [0.0, u_max]
    centre = -a.real
    if centre > 0:
        for width in (0.0, 1e-4, 1e-2):
            edges += [centre - width, centre + width]
    edges = sorted(set(x for x in edges if 0 <= x <= u_max))
    total = 0.0
    for left, right in zip(edges[:-1], edges[1:]):
        total += quad(lambda u: (factor / (u + a)).imag, left, right,
                      limit=400, epsabs=1e-13, epsrel=1e-9)[0]
    return total / 2


def loss_closed(eps, beta, u_max):
    a = 1 - eps * beta**2
    return ((beta**2 - 1 / eps) * (np.log(u_max + a) - np.log(a))).imag / 2


def prefactor(beta):
    return 2 * ALPHA / (np.pi * HBARC * beta**2)


b_write = speed(T_write)
eta = 1e-5
rate_above = prefactor(b_high) * loss_quadrature(n**2 + 1j * eta, b_high, 100.)
rate_below = prefactor(b_write) * loss_quadrature(n**2 + 1j * eta, b_write, 100.)
rate_below_10 = prefactor(b_write) * loss_quadrature(
    n**2 + 10j * eta, b_write, 100.)
ft_high = cherenkov_rate(n, b_high)
assert abs(rate_above / ft_high - 1) < 2e-4    # residue of order eta
assert abs(rate_below_10 / rate_below - 10) < 0.1
assert abs(rate_below) < 1e-3 * rate_above

# Photon count from a path of finite length, summed over angle and energy.
mu, w_mu = np.polynomial.legendre.leggauss(1000)
x_e, w_e = np.polynomial.legendre.leggauss(200)
E_grid = (E_up + E_low) / 2 + (E_up - E_low) / 2 * x_e
w_e = w_e * (E_up - E_low) / 2


def path_photons(length, beta):
    A = (E_grid * length / (2 * beta * HBARC))[:, None]
    x = (1 - n * beta * mu)[None, :]
    angular = (A**2 * np.sinc(A * x / np.pi)**2 * (1 - mu**2)) @ w_mu
    return np.sum(w_e * 2 * ALPHA * n * beta**2 / (np.pi * E_grid) * angular)


growth_high = (path_photons(2e4, b_high) - path_photons(1e4, b_high)) / 1e4
long_write = path_photons(2e4, b_write)
assert abs(growth_high / (ft_high * (E_up - E_low)) - 1) < 0.01
assert abs(long_write / path_photons(1e4, b_write) - 1) < 0.01


# One damped oscillator with the same low-energy index.
def permittivity(E, width):
    return 1 + (n**2 - 1) * E0**2 / (E0**2 - E**2 - 1j * width * E)


def peak_formula(width):
    g = width / E0
    return 1 + (n**2 - 1) / (g * (2 - g))


def peak_search(width):
    found = minimize_scalar(lambda E: -permittivity(E, width).real,
                            bounds=(0.01, E0), method="bounded")
    return -found.fun


for width in (damping, weak_damping):
    assert abs(peak_search(width) / peak_formula(width) - 1) < 1e-6
eps_needed = 1 / b_write**2
gamma_write = 1 + T_write / MC2
strength = (n**2 - 1) * (b_write * gamma_write)**2
critical_damping = E0 * (1 - np.sqrt(1 - strength))
searched = brentq(lambda w: peak_search(w) - eps_needed, 3.0, 10.0)
assert abs(searched / critical_damping - 1) < 1e-5
assert peak_search(damping) < eps_needed < peak_search(weak_damping)

# Without damping a band below the resonance always emits.
band_edge = E0 * np.sqrt(1 - strength)
edge_search = brentq(lambda E: permittivity(E, 0.0).real - eps_needed,
                     0.1, 0.99 * E0)
assert abs(edge_search / band_edge - 1) < 1e-8
band_rate = quad(lambda E: cherenkov_rate(
    np.sqrt(permittivity(E, 0.0).real), b_write), band_edge, E0)[0]


# Ordinary electronic loss at the writing energy, with and without retardation.
# Only collisions with q below q_cut count, so the loss is a partial one.
def loss_density(E, width, retarded=True):
    eps = permittivity(E, width)
    u_max = (q_cut * b_write * HBARC / E)**2
    if retarded:
        value = loss_closed(eps, b_write, u_max)
    else:
        value = (-1 / eps).imag * np.log(1 + u_max) / 2
    return prefactor(b_write) * value


for E in (5.0, 10.0, 22.0):
    u_max = (q_cut * b_write * HBARC / E)**2
    eps = permittivity(E, damping)
    direct = loss_quadrature(eps, b_write, u_max)
    assert abs(direct / loss_closed(eps, b_write, u_max) - 1) < 1e-6


def integrate_loss(width, retarded=True, power=0):
    return sum(quad(lambda E: E**power * loss_density(E, width, retarded),
                    lo, hi, limit=200)[0]
               for lo, hi in ((1e-3, 10.), (10., 30.), (30., 200.)))


event_rate = integrate_loss(damping)
stopping = integrate_loss(damping, power=1)
change = 100 * (event_rate / integrate_loss(damping, False) - 1)
change_weak = 100 * (integrate_loss(weak_damping)
                     / integrate_loss(weak_damping, False) - 1)

# Verdict and the nonrelativistic trap.
T_newton = MC2 / (2 * n**2)
assert n * b_write < 1 < n * b_high
assert T_newton < T_write < T_th
T_sub = threshold(n_sub)
assert n_sub * speed(T_sub * 1.001) > 1 > n_sub * speed(T_sub * 0.999)
assert T_write - stopping * film > T_sub


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("electron rest energy", MC2 / 1e3, "keV", 6)
show("hbar*c", HBARC, "eV nm", 6)
show("fine-structure constant", ALPHA, "", 6)
show("resist index", n)
show("threshold beta", 1 / n)
show("threshold gamma", n / np.sqrt(n**2 - 1), "", 6)
show("threshold kinetic energy", T_th / 1e3, "keV", 5)
show("threshold kinetic energy (SI)", T_th * const.e, "J")
show("threshold for index 1.5", threshold(1.5) / 1e3, "keV")
show("threshold for index 1.7", threshold(1.7) / 1e3, "keV")
show("nonrelativistic (wrong) threshold", T_newton / 1e3, "keV")
show("writing energy", T_write / 1e3, "keV")
show("gamma at writing energy", gamma_write, "", 6)
show("beta at writing energy", b_write, "", 5)
show("n*beta at writing energy", n * b_write)
show("index needed at writing energy", 1 / b_write)
show("permittivity needed at writing energy", eps_needed)
show("contrast energy", T_high / 1e3, "keV")
show("beta at contrast energy", b_high, "", 5)
show("n*beta at contrast energy", n * b_high)
show("Cherenkov angle at contrast energy",
     np.degrees(np.arccos(1 / (n * b_high))), "degrees")
show("Cherenkov rate at contrast energy", ft_high, "per eV per nm")
show("loss integral at contrast energy", rate_above, "per eV per nm")
show("Im eps used in loss integral", eta)
show("loss integral at writing energy", rate_below, "per eV per nm")
show("same with ten times Im eps", rate_below_10, "per eV per nm")
show("threshold rise by recoil, 3 eV photon", recoil_shift, "eV", 3)
show("film thickness", film, "nm")
show("photon window lower edge", E_low, "eV")
show("photon window upper edge", E_up, "eV")
show("bulk Cherenkov photons in film, 200 keV",
     ft_high * (E_up - E_low) * film, "per electron", 3)
show("finite-path photons in film length, 100 keV",
     path_photons(film, b_write), "per electron", 3)
show("finite-path photons, 10 um, 100 keV",
     path_photons(1e4, b_write), "per electron", 3)
show("finite-path photons, 20 um, 100 keV", long_write, "per electron", 3)
show("finite-path growth rate, 200 keV", growth_high, "per nm")
show("bulk formula growth rate, 200 keV", ft_high * (E_up - E_low), "per nm")
show("oscillator energy", E0, "eV")
show("oscillator damping", damping, "eV")
show("largest real permittivity", peak_search(damping), "", 3)
show("least damping keeping Re eps below that needed", critical_damping, "eV", 3)
show("weaker damping", weak_damping, "eV")
show("largest real permittivity, weaker damping",
     peak_search(weak_damping), "", 3)
show("undamped emitting band starts at", band_edge, "eV", 3)
show("undamped band photon rate, 100 keV", band_rate, "per nm", 3)
show("wave-number cutoff", q_cut, "per nm")
show("inelastic mean free path, q < cutoff, 100 keV", 1 / event_rate, "nm", 3)
show("mean electronic loss in film, q < cutoff", stopping * film, "eV", 3)
show("retardation change of event rate", change, "percent", 2)
show("same, weaker damping", change_weak, "percent", 2)
show("substrate index", n_sub)
show("substrate threshold", T_sub / 1e3, "keV", 3)
show("substrate Cherenkov rate, 100 keV",
     cherenkov_rate(n_sub, b_write) * 1e3, "per eV per um", 3)
print("no test failed")
```

It prints:

```
electron rest energy: 510.999 keV
hbar*c: 197.327 eV nm
fine-structure constant: 0.00729735
resist index: 1.6
threshold beta: 0.625
threshold gamma: 1.28103
threshold kinetic energy: 143.6 keV
threshold kinetic energy (SI): 2.301e-14 J
threshold for index 1.5: 174.6 keV
threshold for index 1.7: 120.9 keV
nonrelativistic (wrong) threshold: 99.8 keV
writing energy: 100 keV
gamma at writing energy: 1.1957
beta at writing energy: 0.54822
n*beta at writing energy: 0.8772
index needed at writing energy: 1.824
permittivity needed at writing energy: 3.327
contrast energy: 200 keV
beta at contrast energy: 0.69531
n*beta at contrast energy: 1.113
Cherenkov angle at contrast energy: 25.99 degrees
Cherenkov rate at contrast energy: 7.101e-06 per eV per nm
loss integral at contrast energy: 7.101e-06 per eV per nm
Im eps used in loss integral: 1e-05
loss integral at writing energy: 3.172e-10 per eV per nm
same with ten times Im eps: 3.172e-09 per eV per nm
threshold rise by recoil, 3 eV photon: 1.5 eV
film thickness: 200 nm
photon window lower edge: 2 eV
photon window upper edge: 4 eV
bulk Cherenkov photons in film, 200 keV: 0.00284 per electron
finite-path photons in film length, 100 keV: 0.00257 per electron
finite-path photons, 10 um, 100 keV: 0.00223 per electron
finite-path photons, 20 um, 100 keV: 0.00223 per electron
finite-path growth rate, 200 keV: 1.42e-05 per nm
bulk formula growth rate, 200 keV: 1.42e-05 per nm
oscillator energy: 14 eV
oscillator damping: 8 eV
largest real permittivity: 2.91
least damping keeping Re eps below that needed: 5.96 eV
weaker damping: 4 eV
largest real permittivity, weaker damping: 4.18
undamped emitting band starts at: 8.04 eV
undamped band photon rate, 100 keV: 8.75e-05 per nm
wave-number cutoff: 10 per nm
inelastic mean free path, q < cutoff, 100 keV: 169 nm
mean electronic loss in film, q < cutoff: 27.4 eV
retardation change of event rate: 1.2 percent
same, weaker damping: 1.3 percent
substrate index: 3.5
substrate threshold: 22.2 keV
substrate Cherenkov rate, 100 keV: 0.0269 per eV per um
no test failed
```
